# The Full-CI Sigma Vector from Alpha and Beta Strings: test program

```python
"""
Result under test: the full-CI product sigma = H C splits into three parts,
  beta-beta   : sigma1[Ia,Ib] = sum_Jb T_beta[Ib,Jb] C[Ia,Jb]
  alpha-alpha : sigma2[Ia,Ib] = sum_Ja T_alpha[Ia,Ja] C[Ja,Ib]
  alpha-beta  : sigma3[Ia,Ib] = sum_Ja,Jb sum_ijkl (ij|kl) <Ib|E_ij|Jb> <Ia|E_kl|Ja> C[Ja,Jb]
with T = sum h'_kl E_kl + 1/2 sum (ij|kl) E_ij E_kl between strings of one spin
and h'_kl = h_kl - 1/2 sum_j (kj|jl).
Symbols: n orbitals; Na, Nb electrons; h, g one- and two-electron integrals,
g[i,j,k,l] = (ij|kl); a string is an integer whose set bits are occupied orbitals.
The reference applies bare creation and annihilation operators in Fock space.
Counters in the loops are compared with closed combinatorial counts.
"""
from collections import Counter, defaultdict
from math import comb
import numpy as np
import scipy.sparse as sp
from pyscf import gto, scf, ao2mo


def make_strings(n, electrons):
    return np.array([s for s in range(1 << n) if bin(s).count("1") == electrons])


def make_links(n, strings):
    """For each string I list (J, i, j, sign) with <I|a+_i a_j|J> = sign."""
    address = {int(s): x for x, s in enumerate(strings)}
    table = []
    for s in address:
        row = []
        for i in range(n):
            if not s >> i & 1:
                continue
            rest = s ^ (1 << i)
            for j in range(n):
                if rest >> j & 1:
                    continue
                below = bin(rest & ((1 << i) - 1)).count("1")
                below += bin(rest & ((1 << j) - 1)).count("1")
                row.append((address[rest | (1 << j)], i, j, (-1) ** below))
        table.append(row)
    return table


def sigma_same_spin(C, h, g, links):
    """Same-spin part for the spin carried by the second index of C."""
    h_prime = h - 0.5 * np.einsum("kjjl->kl", g)
    sigma, count = np.zeros_like(C), Counter()
    for I, row in enumerate(links):
        F = defaultdict(float)
        for K, i, j, s in row:
            F[K] += s * h_prime[i, j]
            count["build"] += 1
            for J, k, l, t in links[K]:
                F[J] += 0.5 * s * t * g[i, j, k, l]
                count["build"] += 1
        for J, value in F.items():
            sigma[:, I] += value * C[:, J]
            count["madd"] += C.shape[0]
    return sigma, count


def group_by_pair(links):
    groups = defaultdict(list)
    for I, row in enumerate(links):
        for J, k, l, s in row:
            groups[k, l].append((I, J, s))
    return groups


def sigma_opposite_spin(C, g, links_a, links_b, weight=None):
    """Opposite-spin part; weight[i,j,k,l] may restrict the sum over pairs."""
    if weight is None:
        weight = np.ones_like(g)
    sigma, count = np.zeros_like(C), Counter()
    for (k, l), entries in group_by_pair(links_a).items():
        target, source, sign = np.array(entries).T
        gathered = sign[:, None] * C[source]
        count["move"] += gathered.size
        for Ib, row in enumerate(links_b):
            F = defaultdict(float)
            for Jb, i, j, s in row:
                if weight[i, j, k, l] != 0:
                    F[Jb] += s * weight[i, j, k, l] * g[i, j, k, l]
                    count["build"] += 1
            V = np.zeros(len(target))
            for Jb, value in F.items():
                V += value * gathered[:, Jb]
                count["madd"] += len(target)
            sigma[target, Ib] += V
            count["move"] += len(target)
    return sigma, count


def all_parts(C, h, g, links_a, links_b):
    s1, c1 = sigma_same_spin(C, h, g, links_b)
    s2, c2 = sigma_same_spin(C.T.copy(), h, g, links_a)
    s3, c3 = sigma_opposite_spin(C, g, links_a, links_b)
    return (s1, s2.T, s3), (c1, c2, c3)


def fock_annihilators(modes):
    """Annihilators on 2**modes states; bit p of the index is mode p."""
    lower = sp.csr_matrix(np.array([[0.0, 1.0], [0.0, 0.0]]))
    ops = []
    for p in range(modes):
        parity = [(-1.0) ** bin(x).count("1") for x in range(1 << p)]
        right = sp.kron(lower, sp.diags(parity), format="csr")
        ops.append(sp.kron(sp.identity(1 << (modes - 1 - p)), right, format="csr"))
    return ops


def fock_parts(C, h, g, strings_a, strings_b, ops):
    """beta-beta, alpha-alpha, alpha-beta parts of H C from bare operators."""
    n = len(h)
    index = strings_a[:, None] + (strings_b << n)[None, :]
    v = np.zeros(1 << (2 * n))
    v[index] = C
    down = (ops[:n], ops[n:])
    up = tuple([a.T.tocsr() for a in block] for block in down)

    def one_body(x):
        removed = np.array([a @ v for a in down[x]])
        mixed = h @ removed
        return sum(up[x][p] @ mixed[p] for p in range(n))

    def two_body(x, y):
        removed = np.array([[down[y][s] @ (down[x][q] @ v) for s in range(n)]
                            for q in range(n)])
        mixed = np.tensordot(g, removed, axes=([1, 3], [0, 1]))
        out = np.zeros_like(v)
        for p in range(n):
            for r in range(n):
                out += 0.5 * (up[x][p] @ (up[y][r] @ mixed[p, r]))
        return out

    beta = one_body(1) + two_body(1, 1)
    alpha = one_body(0) + two_body(0, 0)
    mixed_spin = two_body(0, 1) + two_body(1, 0)
    return beta[index], alpha[index], mixed_spin[index]


def closed_counts(n, Na, Nb):
    Sa, Sb = comb(n, Na), comb(n, Nb)
    X = {N: N * (n - N) for N in (Na, Nb)}
    Y = {N: comb(N, 2) * comb(n - N, 2) for N in (Na, Nb)}
    L = {N: N * (n - N + 1) for N in (Na, Nb)}
    return ({"madd": Sa * Sb * (1 + X[Nb] + Y[Nb]), "build": Sb * (L[Nb]**2 + L[Nb])},
            {"madd": Sa * Sb * (1 + X[Na] + Y[Na]), "build": Sa * (L[Na]**2 + L[Na])},
            {"madd": Sa * L[Na] * Sb * (1 + X[Nb]), "build": n * n * Sb * L[Nb],
             "move": 2 * Sa * L[Na] * Sb})


def check_sector(C, h, g, Na, Nb, ops):
    """Compare parts and counts; return largest deviation, parts and counts."""
    n = len(h)
    sa, sb = make_strings(n, Na), make_strings(n, Nb)
    la, lb = make_links(n, sa), make_links(n, sb)
    parts, counts = all_parts(C, h, g, la, lb)
    reference = fock_parts(C, h, g, sa, sb, ops)
    error = max(np.abs(p - r).max() for p, r in zip(parts, reference))
    assert error < 1e-9
    for counted, closed in zip(counts, closed_counts(n, Na, Nb)):
        assert dict(counted) == closed
    for (k, l), entries in group_by_pair(la).items():
        assert len(entries) == (comb(n - 1, Na - 1) if k == l else comb(n - 2, Na - 1))
    return error, parts, counts


def lowest_state(h, g, links_a, links_b):
    """Dense diagonalization of the factorized Hamiltonian."""
    n, Sa, Sb = len(h), len(links_a), len(links_b)

    def excitation_matrices(links):
        E = np.zeros((n, n, len(links), len(links)))
        for I, row in enumerate(links):
            for J, i, j, s in row:
                E[i, j, I, J] = s
        return E

    Ta = sigma_same_spin(np.eye(Sa), h, g, links_a)[0].T
    Tb = sigma_same_spin(np.eye(Sb), h, g, links_b)[0].T
    G = np.tensordot(g, excitation_matrices(links_b), axes=([0, 1], [0, 1]))
    H = np.tensordot(excitation_matrices(links_a), G, axes=([0, 1], [0, 1]))
    H = H.transpose(0, 2, 1, 3).reshape(Sa * Sb, Sa * Sb)
    H = H + np.kron(Ta, np.eye(Sb)) + np.kron(np.eye(Sa), Tb)
    assert np.abs(H - H.T).max() < 1e-9
    energies, vectors = np.linalg.eigh(H)
    return energies, vectors[:, 0].reshape(Sa, Sb), H[0, 0]


# Random integrals without spatial symmetry, unequal electron numbers
rng = np.random.default_rng(7)
n_model = 6
h_model = rng.normal(size=(n_model, n_model))
h_model = h_model + h_model.T
B = rng.normal(size=(5, n_model, n_model))
B = B + B.transpose(0, 2, 1)
g_model = np.einsum("xij,xkl->ijkl", B, B)
ops_model = fock_annihilators(2 * n_model)
model_error = 0.0
for Na, Nb in ((3, 2), (2, 4), (1, 5)):
    C = rng.normal(size=(comb(n_model, Na), comb(n_model, Nb)))
    C /= np.linalg.norm(C)
    model_error = max(model_error, check_sector(C, h_model, g_model, Na, Nb, ops_model)[0])
print(f"random integrals, 6 orbitals: largest deviation = {model_error:.1e}")

# O2: ROHF triplet orbitals, two frozen 1s orbitals, eight active orbitals
bond = 2.3
mol = gto.M(atom=f"O 0 0 0; O 0 0 {bond}", unit="Bohr", basis="sto-3g",
            spin=2, verbose=0)
mf = scf.ROHF(mol)
mf.conv_tol = 1e-12
mf.kernel()
assert mf.converged
mo = mf.mo_coeff[:, np.argsort(-mf.mo_occ, kind="stable")]
h_all = mo.T @ mf.get_hcore() @ mo
g_all = ao2mo.restore(1, ao2mo.kernel(mol, mo), mo.shape[1])
core, act = slice(0, 2), slice(2, None)
h = (h_all[act, act] + 2 * np.einsum("pqcc->pq", g_all[act, act, core, core])
     - np.einsum("pccq->pq", g_all[act, core, core, act]))
g = g_all[act, act, act, act].copy()
gc = g_all[core, core, core, core]
E_core = (mol.energy_nuc() + 2 * np.trace(h_all[core, core])
          + 2 * np.einsum("ccdd->", gc) - np.einsum("cddc->", gc))
n = len(h)
ops = fock_annihilators(2 * n)
print(f"O2 bond length = {bond} bohr; active orbitals = {n}")
print(f"ROHF energy = {mf.e_tot:.6f} hartree")
print(f"frozen-core plus nuclear energy = {E_core:.6f} hartree")

total = {}
for Na, Nb in ((7, 5), (6, 6)):
    la = make_links(n, make_strings(n, Na))
    lb = make_links(n, make_strings(n, Nb))
    energies, C, H00 = lowest_state(h, g, la, lb)
    if Na != Nb:
        assert abs(H00 + E_core - mf.e_tot) < 1e-8
        C = C * np.sign(C[0, 0])
    random_C = rng.normal(size=C.shape)
    check_sector(random_C / np.linalg.norm(random_C), h, g, Na, Nb, ops)
    error, parts, counts = check_sector(C, h, g, Na, Nb, ops)
    residual = np.abs(sum(parts) - energies[0] * C).max()
    assert residual < 1e-9
    total[Na, Nb] = energies[0] + E_core
    tag = f"({Na},{Nb})"
    print(f"{tag} strings alpha, beta = {len(la)}, {len(lb)}; determinants = {C.size}")
    print(f"{tag} full-CI energy = {total[Na, Nb]:.6f} hartree")
    print(f"{tag} deviation from Fock space = {error:.1e} hartree")
    for name, c in zip(("sigma1", "sigma2", "sigma3"), counts):
        print(f"{tag} {name}: multiply-adds = {c['madd']}, integral additions = {c['build']}")
    print(f"{tag} sigma3: moved coefficients = {counts[2]['move']}")
    if Na != Nb:
        print(f"{tag} reference determinant: C = {C[0, 0]:.6f}")
        for name, p in zip(("sigma1", "sigma2", "sigma3"), parts):
            print(f"{tag} reference determinant: {name} = {p[0, 0]:.6f} hartree")
        whole = sum(p[0, 0] for p in parts)
        print(f"{tag} reference determinant: sum = {whole:.6f} hartree")
        print(f"{tag} sum / C = {whole / C[0, 0]:.6f} hartree")
        print(f"{tag} active-space eigenvalue = {energies[0]:.6f} hartree")
    else:
        epsilon = round(float(np.sum(C * C.T)))
        assert epsilon == -1 and np.abs(C.T - epsilon * C).max() < 1e-8
        assert np.abs(parts[1] - epsilon * parts[0].T).max() < 1e-7
        pair = np.arange(n * n)
        w = (pair[:, None] < pair[None, :]) + 0.5 * np.eye(n * n)
        half, half_count = sigma_opposite_spin(C, g, la, lb, w.reshape(n, n, n, n))
        assert np.abs(half + epsilon * half.T - parts[2]).max() < 1e-7
        print(f"{tag} exchange parity epsilon = {epsilon}")
        print(f"{tag} halved sigma3: multiply-adds = {half_count['madd']}")
        print(f"{tag} halved / full sigma3 = {half_count['madd'] / counts[2]['madd']:.3f}")
        full_work = sum(c["madd"] for c in counts)
        saved_work = counts[0]["madd"] + half_count["madd"]
        print(f"{tag} all parts: full = {full_work}, with exchange = {saved_work}")

assert abs(total[7, 5] - total[6, 6]) < 1e-8
print(f"energy difference of the sectors = {abs(total[7, 5] - total[6, 6]):.1e} hartree")
print(f"full CI minus ROHF = {total[7, 5] - mf.e_tot:.6f} hartree")

# Growth for half filling, n = 2N, with N electrons of each spin
print("half filling: N, determinants, multiply-adds per determinant, ratio")
for N in (4, 8, 16, 1000):
    S = comb(2 * N, N)
    one, _, three = closed_counts(2 * N, N, N)
    same, opposite = one["madd"] // S**2, three["madd"] // S**2
    ratio = opposite / same
    if N < 1000:
        print(f"N={N}: {S**2:.3e}; sigma1 {same}, sigma3 {opposite}; ratio {ratio:.3f}")
        share = one["build"] / one["madd"]
        print(f"N={N}: sigma1 integral additions / multiply-adds = {share:.2e}")
    else:
        assert abs(ratio - 4) < 0.02
        print(f"N={N}: sigma3 / sigma1 ratio = {ratio:.4f}")

print("every check passed")
```

Printed output:

```
random integrals, 6 orbitals: largest deviation = 7.1e-15
O2 bond length = 2.3 bohr; active orbitals = 8
ROHF energy = -147.632415 hartree
frozen-core plus nuclear energy = -101.250163 hartree
(7,5) strings alpha, beta = 8, 56; determinants = 448
(7,5) full-CI energy = -147.746673 hartree
(7,5) deviation from Fock space = 7.1e-15 hartree
(7,5) sigma1: multiply-adds = 20608, integral additions = 23520
(7,5) sigma2: multiply-adds = 3584, integral additions = 1680
(7,5) sigma3: multiply-adds = 100352, integral additions = 71680
(7,5) sigma3: moved coefficients = 12544
(7,5) reference determinant: C = 0.965201
(7,5) reference determinant: sigma1 = -29.031850 hartree
(7,5) reference determinant: sigma2 = -36.191877 hartree
(7,5) reference determinant: sigma3 = 20.345235 hartree
(7,5) reference determinant: sum = -44.878491 hartree
(7,5) sum / C = -46.496510 hartree
(7,5) active-space eigenvalue = -46.496510 hartree
(6,6) strings alpha, beta = 28, 28; determinants = 784
(6,6) full-CI energy = -147.746673 hartree
(6,6) deviation from Fock space = 7.1e-15 hartree
(6,6) sigma1: multiply-adds = 21952, integral additions = 9576
(6,6) sigma2: multiply-adds = 21952, integral additions = 9576
(6,6) sigma3: multiply-adds = 183456, integral additions = 32256
(6,6) sigma3: moved coefficients = 28224
(6,6) exchange parity epsilon = -1
(6,6) halved sigma3: multiply-adds = 99240
(6,6) halved / full sigma3 = 0.541
(6,6) all parts: full = 227360, with exchange = 121192
energy difference of the sectors = 0.0e+00 hartree
full CI minus ROHF = -0.114258 hartree
half filling: N, determinants, multiply-adds per determinant, ratio
N=4: 4.900e+03; sigma1 53, sigma3 340; ratio 6.415
N=4: sigma1 integral additions / multiply-adds = 1.13e-01
N=8: 1.656e+08; sigma1 849, sigma3 4680; ratio 5.512
N=8: sigma1 integral additions / multiply-adds = 4.81e-04
N=16: 3.613e+17; sigma1 14657, sigma3 69904; ratio 4.769
N=16: sigma1 integral additions / multiply-adds = 8.43e-09
N=1000: sigma3 / sigma1 ratio = 4.0120
every check passed
```
